Temperature Change from the Latent Heat of BaTiO3: Leading Order and Corrections

**1. What a wrong entropy does to the estimate**

Barium titanate, BaTiO3, is cubic and unpolarized above about 400 K, and tetragonal and polarized just below. An electric field can drive the cubic crystal into the tetragonal phase, and a thermally isolated crystal then warms. Suppose one estimates the warming by counting: the polarization can point along six cube directions, so the transition might remove an entropy k_B ln 6 = 1.792 k_B per unit cell. The heat capacity is about 13.91 k_B per cell, and the simplest estimate of the rise is

400 K × 1.792/13.91 ≈ 52 K.

The latent heat says otherwise. It corresponds to 0.0556 k_B per cell, about thirty times less, and the rise is

ΔT ≈ T0 ΔS/C ≈ 1.6 K.

These notes derive this estimate, find its first corrections, and determine the field it requires and the conditions under which it can be repeated in a cycle.

**2. Quantities and assumptions**

All extensive quantities are per unit volume. T0 is the transition temperature at zero field. ΔS is the cubic entropy minus the tetragonal entropy at T0, so ΔS > 0. P0 is the polarization of the tetragonal phase at T0. C is the heat capacity at fixed polarization, taken as constant over the few kelvin of interest.

The example uses rough values for BaTiO3: T0 = 400 K, ΔS = 12 kJ/(m³ K), C = 3 MJ/(m³ K) and P0 = 18 uC/cm². With a cell edge of roughly 0.40 nm, C is 13.91 k_B per cell. This is close to the classical 15 k_B for five atoms with three vibrations each, so the value is reasonable at 400 K.

The crystal is a single domain polarized along the field. It exchanges no heat with its surroundings, and through section 7 the process is reversible.

**3. Leading order**

At T0 and zero field the two phases have equal free energy:

U_c − T0 S_c = U_t − T0 S_t.

Rearranging gives the latent heat:

L = U_c − U_t = T0 (S_c − S_t) = T0 ΔS = 400 K × 12 kJ/(m³ K) = 4.80 MJ/m³.

Start with the cubic crystal at T0 and let a field carry it to a tetragonal state with polarization P0 at temperature T_f. The entropy changes in two ways. The conversion lowers it by ΔS, and the warming raises it by the integral of C dT/T. In a reversible process without heat exchange these cancel:

C ln(T_f/T0) − ΔS = 0.

Hence

T_f = T0 exp(ΔS/C).

The small parameter is ε = ΔS/C = 0.004. Since exp(ε) = 1 + ε + ε²/2 + ...,

ΔT = T_f − T0 = T0 ε (1 + ε/2 + ...).

The leading term is ΔT₀ = T0 ΔS/C = L/C = 1.600 K. The term ε/2 raises it by 0.2 %, to 1.603 K. A small relative error in ΔS or C passes to ΔT with the same size (and, for C, the opposite sign), so rough inputs justify quoting 1.6 K. Further digits are kept below to compare corrections within the model.

**4. The meaning of the ε/2 term**

If the latent heat were simply deposited in the crystal, the rise would be L/C. The reversible rise is larger because the field also does work. Multiplying the expansion by C gives the excess energy

C ΔT − L ≈ L ε/2 = T0 ΔS²/(2C) = 9.6 kJ/m³.

To see that this is the work, we need the field at which the phases coexist. For each phase dG = −S dT − P dE, and along the coexistence line the two changes dG are equal:

−S_c dT − P_c dE = −S_t dT − P_t dE.

Collecting terms, (P_t − P_c) dE = (S_c − S_t) dT. At zero field P_c = 0 and P_t = P0, so

dT/dE = P0/ΔS.

This is the Clausius-Clapeyron relation. Since 1 uC/cm² times 1 kV/cm equals 1 kJ/m³, the slope is 18/12 = 1.5 K per kV/cm.

During conversion the crystal is a mixture. Let w be its tetragonal fraction. To leading order P = wP0, the temperature has risen by wΔT₀, and the field is E = ΔS wΔT₀/P0. The work is therefore

W = ∫ E dP = ΔS ΔT₀ ∫₀¹ w dw = ΔS ΔT₀/2 = T0 ΔS²/(2C),

which is the excess found above, to leading order. In the Landau model of section 5 the total work to reach P = P0 is 9.61 kJ/m³, of which 9.05 kJ/m³ is done on the mixture and 0.56 kJ/m³ on the fully tetragonal crystal afterwards. The relation T − T0 = wΔT₀ also shows that a crystal converted halfway gains about half the temperature rise.

**5. A Landau model for the polarization**

So far the final polarization was set to P0. In fact it depends on temperature and field, and a model is needed to find it. We use the mean-field Landau free energy for one polarization component:

G = G_lattice(T) + a(T − θ)P²/2 − bP⁴/4 + cP⁶/6 − EP,

with constant positive a, b and c. The Curie-Weiss temperature θ lies below T0 by D = T0 − θ, roughly 10 K.

The entropy is −∂G/∂T. Measured from the unpolarized crystal at T0 it is

S = C ln(T/T0) − aP²/2.

The polarization term does not depend on T, so C is indeed the heat capacity at fixed P. At T0 the entropy jump is aP0²/2, which fixes a = 2ΔS/P0².

Two conditions at T0 and E = 0 fix b and c. The polarized state is stationary, and its free energy equals that of the cubic state:

aD − bP0² + cP0⁴ = 0,

aD/2 − bP0²/4 + cP0⁴/6 = 0.

Doubling the second and subtracting it from the first leaves −bP0²/2 + 2cP0⁴/3 = 0, so c = 3b/(4P0²). Putting this into the first gives aD = bP0²/4. Therefore

b = 4aD/P0², c = 3aD/P0⁴.

Write τ = T − T0. Setting ∂G/∂P = 0 gives the equation of state:

E = a(D + τ)P − bP³ + cP⁵.

At P = P0 the terms in D are aDP0(1 − 4 + 3) = 0, so

E = aτP0 = 2ΔS τ/P0.

To hold P = P0 at the final temperature thus takes 2 × 12 × 1.603/18 = 2.14 kV/cm. This is twice the 1.07 kV/cm given by the straight Clausius-Clapeyron line. A numerical test held the field at 2.138 kV/cm, minimized G, and searched for the temperature at which the total entropy equals its starting value. It found a rise of 1.6032 K, in agreement with T0[exp(ΔS/C) − 1].

**6. The first correction when conversion is just complete**

Conversion finishes before the field reaches 2.14 kV/cm. It is complete when the mixture on the coexistence line has become wholly tetragonal. The polarization is then slightly below P0, less entropy has been removed, and the rise is smaller.

Let P = P0 + p with p small. The derivative of the equation of state at P0 and T0 is

∂E/∂P = aD − 3bP0² + 5cP0⁴ = aD(1 − 12 + 15) = 4aD.

To first order in τ and p,

E = aτP0 + 4aD p.

On the coexistence line, to leading order, E = ΔS τ/P0 = aP0τ/2. Hence

4aD p = aP0τ/2 − aP0τ = −aP0τ/2,

p/P0 = −τ/(8D).

The entropy removed by polarization is aP²/2 ≈ ΔS(1 + 2p/P0) = ΔS[1 − τ/(4D)]. The entropy balance becomes

C ln(1 + τ/T0) = ΔS[1 − τ/(4D)].

Expand the logarithm as τ/T0 − τ²/(2T0²) and multiply by T0/C:

τ = ΔT₀[1 − τ/(4D)] + τ²/(2T0).

In the two small terms τ may be replaced by ΔT₀. With ΔT₀/T0 = ε this gives

ΔT_end ≈ ΔT₀ [1 + ε/2 − ΔT₀/(4D)].

The corrections are +0.002 and −1.6/40 = −0.04. The second is twenty times the first, because the polarization varies on the scale D = 10 K while the logarithm varies on the scale T0 = 400 K. The result is 1.600 × 0.962 = 1.539 K. The numerical solution of the full model gives 1.541 K, with a polarization of 17.65 uC/cm². The formula for p gives 18 × (1 − 1.541/80) = 17.65 uC/cm².

The heat capacity shows the same effect. At zero field, 0 = aτP0 + 4aDp gives dP/dT = −P0/(4D), so the tetragonal phase at T0 has the heat capacity

T ∂S/∂T = C − T0 aP0 dP/dT = C + T0 aP0²/(4D) = C + T0ΔS/(2D).

The excess is 0.240 MJ/(m³ K), or 8 % of C. To first order in ΔT₀/D, warming by ΔT₀ at zero field would cost 8 % of the removed entropy. The coexistence field restores half of this loss, leaving 4 %, and twice that field restores all of it.

The completion field follows from the slope of the coexistence line. Let P₁ and P₂ be the cubic and tetragonal polarizations on it. Then

dE/dT = (a/2)(P₂² − P₁²)/(P₂ − P₁) = (a/2)(P₁ + P₂).

In the cubic phase P₁ ≈ E/(aD) = P0τ/(2D), and P₂ = P0[1 − τ/(8D)]. Their sum is P0[1 + 3τ/(8D)]. Integrating from τ = 0,

E = (ΔS τ/P0)[1 + 3τ/(16D)].

At τ = 1.541 K this gives 1.027 × 1.029 = 1.057 kV/cm, against 1.054 kV/cm from the full model. The completion field stays close to the straight-line value of 1.069 kV/cm because two corrections nearly cancel: the temperature rise is 4 % smaller, and the steepening of E(T) adds 3 %.

The expansion requires ε and ΔT₀/(4D) to be small. It loses accuracy as D approaches ΔT₀. The coexistence line must also extend far enough. It ends where ∂E/∂P and ∂²E/∂P² both vanish. The second condition, −6bP + 20cP³ = 0, gives P² = 3b/(10c) = 0.4P0². The first then gives

D + τ = D(12 × 0.4 − 15 × 0.16) = 2.4D,

so τ = 1.4D = 14 K. The rise of 1.5 K lies well inside this range.

**7. Stronger fields**

The latent heat does not set a ceiling on the electrocaloric effect. For a uniform tetragonal crystal the entropy balance gives

T = T0 exp[aP²/(2C)] = T0 exp[ε(P/P0)²].

Polarization above P0 removes more entropy than the transition itself does at zero field. At 10 kV/cm the model gives P = 19.65 uC/cm² and

ΔT ≈ 400 K × 0.004 × (19.65/18)² ≈ 1.91 K.

The first 1.05 kV/cm thus yields 1.54 K, and the next 9 kV/cm adds less than 0.4 K. The figure of 1.6 K is a good measure of what the transition offers at a low field, for a start at T0.

**8. Whether the change can be repeated**

To use the latent heat again, a cooling device needs the crystal to return to the cubic phase once the field is off. A reversible crystal started at T0 would do so. Without nucleation, however, the polarized state can survive as a metastable state.

Consider first a cycle in which no heat is exchanged, for a uniform crystal that started unpolarized at T_s. On its isentrope T = T_s exp(εx), where x = P²/P0². A polarized state at zero field must satisfy a(T − θ) = bP² − cP⁴, or

T_s exp(εx) = θ + D(4x − 3x²).

If T_s is so high that no x > 0 satisfies this, the crystal must return to cubic. The threshold is

T_return = max over x of [θ + D(4x − 3x²)] exp(−εx).

For ε → 0 the maximum is at 4 − 6x = 0, so x = 2/3 and 4x − 3x² = 4/3. This gives T0 + D/3 = 403.33 K, the isothermal stability limit of the tetragonal phase. The first correction multiplies this by 1 − 2ε/3, which lowers it by 1.08 K to 402.26 K. The lowering arises because the crystal is warmer while polarized than it was at the start, which helps to destabilize the polarized state. Direct maximization gives 402.28 K. This value is for a reversible path; the entropy produced when the crystal switches without nucleation in a slowly rising field lowers the threshold by less than 0.01 K.

The threshold was tested on both sides by letting P relax at a rate proportional to the difference between the applied field and the equation-of-state field. The temperature followed from energy conservation. With U = G + TS + EP, the polarization-dependent energy is −aθP²/2 − bP⁴/4 + cP⁶/6. Setting dU = E dP gives

C dT = (E + aθP + bP³ − cP⁵) dP.

The field was raised slowly to 5 kV/cm, lowered to zero and held there. From 402.58 K the crystal returned to P = 0. From 401.98 K it remained polarized at 0.859 P0. In this no-nucleation limit a start at T0 therefore gives the full temperature rise only once, and the cycle does not close. Even that first switch needs about 2.7 kV/cm, so the fields of 1.05 and 2.14 kV/cm found earlier presume conversion on the coexistence line.

The cycle from 402.58 K, still without heat exchange, gives nearly the full rise. The cubic state loses stability at 3.89 kV/cm, and at 5 kV/cm the reversible rise would be 1.582 K. Irreversible switching adds about 0.007 K. After the full cycle the polarization is again zero, so the energy left behind is the loop area:

∮ E dP = C × 0.0171 K ≈ 51 kJ/m³.

This value belongs to the ramp rate used; in the limit of a very slow ramp the loop area is about 50 kJ/m³. The residual warming is about 1 % of the rise. Compared with the work of an ideal cycle, however, it is large: moving an entropy ΔS reversibly across a temperature span ΔT₀ needs only ΔS ΔT₀ = 12 × 1.6 ≈ 19 kJ/m³. The loop area is more than twice that work. This ideal cycle needs regeneration: without it, the crystal spends nearly all of ΔS on warming itself through ΔT₀ and pumps almost no entropy across that span.

A cooling cycle must also start at a higher temperature, because it gives heat away while the field is on. Suppose the polarized crystal is cooled back to T_s before the field is removed, and let x₁ be its value of x at that point. It then follows T = T_s exp[ε(x − x₁)] and ends colder than T_s, which helps the polarized state to survive. Return on field removal now requires T_s to exceed T_return exp(εx₁), about 403.9 K for x₁ ≈ 1. Below this, the crystal can still become cubic while it absorbs heat at zero field, but, except within about 0.02 K of that threshold, only if it is first warmed to the isothermal limit of 403.33 K. A crystal that starts at 402.58 K and is rewarmed only to that temperature stays polarized. Without nucleation, hysteresis therefore raises the starting temperature and the field, and its losses lower the efficiency.

**9. The model beside real BaTiO3**

The inputs are rough values for BaTiO3 near its transition. The Landau coefficient a was fixed by ΔS and P0 alone, yet it implies a Curie constant 1/(ε₀a) of about 1.5 × 10⁵ K (ε₀ is the vacuum permittivity), which is the rough size known for BaTiO3. Directly measured temperature changes in single crystals near the transition, at fields of a few kV/cm, are roughly 1 K, the same order as the estimate. The estimate also assumes that all the heat stays in the active material. In a device with metal electrodes, some of it warms the metal. Suppose the metal has a rough heat capacity of 4 MJ/(m³ K) and a volume equal to one quarter of that of the active material. The ratio of passive to active heat capacity is r = 4 × 0.25/3 = 0.333. At fixed polarization, conserving the released heat gives C ΔT = C(1 + r)ΔT_shared, so

ΔT_shared = 1.603/1.333 = 1.20 K.

This is a loss of 25 %. If the field is held instead, the polarization grows slightly as the crystal cools, which releases a little more heat and makes the loss slightly smaller. Either way it is much larger than the 4 % reduction found in section 6. Incomplete conversion lowers the rise further, roughly in proportion to the unconverted fraction, and can cost more: a crystal converted only halfway loses about half the rise.

Breakdown is unlikely to limit the low-field results: a rough breakdown field of 30 kV/cm for bulk ceramic is 14 times the 2.14 kV/cm needed for P = P0, 6 times the 5 kV/cm peak field used in section 8, and 3 times the 10 kV/cm of section 7. The value is for ceramic, and a single crystal may differ. The temperature of use is a stricter condition. The transition lies 100 K above a room at 300 K, where the crystal is no longer cubic and this latent heat is not available. Stress, leakage, several domains and nucleation sites are outside the model. Nucleation can let the phases convert before the uniform stability limits are reached, so the threshold of 402.28 K and the switching field of 3.89 kV/cm describe the no-nucleation limit and are not predictions for a particular crystal. The results of sections 6 and 8 also depend on the sixth-order form of G. An eighth-order potential with the same D and similar P0 and ΔS gives a correction of about 3 % instead of 4 %, a return threshold 2.6 K instead of 2.3 K above T0, a switching field near 4.9 kV/cm, and a critical point 16 K instead of 14 K above T0.

The numerical output below lists the inputs and results for this example.

Calculated quantities

```
Transition temperature T0: 400 K
Entropy jump: 12.0 kJ/(m^3 K)
Heat capacity: 3.0 MJ/(m^3 K)
Polarization jump P0 (rough): 18.0 uC/cm2
T0 minus Curie-Weiss temperature, D (rough): 10.0 K
Latent heat: 4.80 MJ/m^3
Ratio entropy jump / heat capacity: 0.00400
Temperature rise, linear estimate: 1.6000 K
Temperature rise, exponential formula: 1.6032 K
Temperature rise, numerical isentrope: 1.6032 K
Cell edge (rough): 0.40 nm
Entropy jump per cell: 0.0556 k_B
Six-site order-disorder entropy ln 6: 1.792 k_B
Heat capacity per cell: 13.91 k_B (classical: 15 k_B)
Landau a: 7.4074e+05 V m/(C K)
Landau b: 9.1449e+08 V m^5/C^3
Landau c: 2.1169e+10 V m^9/C^5
Curie constant implied by a: 1.525e+05 K
Transition shift with field: 1.500 K per kV/cm
Straight-line Clausius-Clapeyron field: 1.069 kV/cm
Field where conversion is complete: 1.054 kV/cm
Temperature rise there: 1.541 K
Polarization there: 17.65 uC/cm2
Field for P = P0 at the final temperature: 2.138 kV/cm
Excess tetragonal heat capacity: 0.240 MJ/(m^3 K)
Excess as share of C: 8.0 %
Higher field tried: 10.0 kV/cm
Polarization at higher field: 19.65 uC/cm2
Temperature rise at higher field: 1.912 K
Lowest start for return without nucleation: 402.28 K
Cycle peak field: 5.0 kV/cm
Cycle A start: 402.58 K
Cycle A switch-on field, no nucleation: 3.89 kV/cm
Cycle A reversible rise at peak field: 1.582 K
Cycle A extra rise from irreversibility: 0.0066 K
Cycle A final P/P0: 0.000
Cycle A warming left after full cycle: 0.0171 K
Cycle B start: 401.98 K
Cycle B final P/P0: 0.859
Passive metal volume per active volume: 0.25
Metal heat capacity (rough): 4.0 MJ/(m^3 K)
Passive/active heat capacity ratio r: 0.333
Temperature rise shared with metal: 1.202 K
Breakdown field (rough): 30 kV/cm
Breakdown field / field for P = P0: 14.0
Transition above a 300 K room: 100 K
```
